# Largest Usable Field in a Berry-Phase Finite-Field Calculation: a numerical check

```python
# Result under test: a Berry-phase finite-field calculation with N k-points
# along the field has the working limit E_rule = Eg/(e N a).
# Eg: smallest gap (eV), a: period (nm), N: points in the full zone.
# For flat bands the exact loss of the local minimum is at
# E_c = 2 pi Eg/(e N a s), s = max_m |sin(2 pi (m+tau)/N)|.
# tau: separation of the two orbitals in units of a.
# "drop" means e E N a in eV; k is dimensionless (multiplied by a).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

GAP, PERIOD, NK = 3.0, 0.4, 10
T1, T2, TAU = 1.3, 1.1, 0.5
MV_CM = 10.0  # one V/nm expressed in MV/cm


def site_energy(t1, t2, gap=GAP):
    return np.sqrt((gap / 2)**2 - (t1 - t2)**2)


def hamiltonians(n, t1, t2):
    k = 2 * np.pi * np.arange(n) / n
    h = np.zeros((n, 2, 2), complex)
    h[:, 0, 0] = site_energy(t1, t2)
    h[:, 1, 1] = -h[:, 0, 0]
    h[:, 0, 1] = t1 + t2 * np.exp(-1j * k)
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h


def overlap(left, right, tau):
    n = len(left)
    shift = np.exp(-2j * np.pi / n * np.array([0.0, tau]))
    return np.sum(left.conj() * shift * np.roll(right, -1, axis=0), axis=1)


def berry_phase(u, tau):
    return -np.sum(np.angle(overlap(u, u, tau)))


def total_functional(h, u, drop, tau):
    """N times the functional per cell, directly from its definition."""
    energy = np.einsum('ki,kij,kj->', u.conj(), h, u).real
    return energy + drop * berry_phase(u, tau) / (2 * np.pi)


def orthogonal(u):
    return np.stack([-u[:, 1].conj(), u[:, 0].conj()], axis=1)


def vary(u, c):
    new = u + c[:, None] * orthogonal(u)
    return new / np.linalg.norm(new, axis=1)[:, None]


def derivatives(h, u, drop, tau):
    """Gradient and Hessian in the real and imaginary parts of c."""
    n = len(u)
    v = orthogonal(u)
    huu = np.einsum('ki,kij,kj->k', u.conj(), h, u).real
    hvv = np.einsum('ki,kij,kj->k', v.conj(), h, v).real
    huv = np.einsum('ki,kij,kj->k', u.conj(), h, v)
    s = overlap(u, u, tau)
    b = overlap(u, v, tau) / s
    d = overlap(v, u, tau) / s
    g = overlap(v, v, tau) / s
    eye = np.eye(n)
    nxt = np.roll(eye, 1, axis=1)
    conj_c = np.hstack([eye, -1j * eye])
    next_c = np.hstack([nxt, 1j * nxt])
    linear = b[:, None] * next_c + d[:, None] * conj_c
    mixed = conj_c.T @ (g[:, None] * next_c)
    second = mixed + mixed.T - linear.T @ linear
    grad = np.concatenate([2 * huv.real, -2 * huv.imag])
    grad -= drop * linear.sum(axis=0).imag / (2 * np.pi)
    hess = np.diag(np.tile(2 * (hvv - huu), 2))
    hess = hess - drop * second.imag / (2 * np.pi)
    return grad, hess


def relax(h, start, drop, tau):
    """Return a nearby local minimum and its stiffness, or None."""
    u = start.copy()
    n = len(u)
    for _ in range(40):
        grad, hess = derivatives(h, u, drop, tau)
        if np.max(np.abs(grad)) < 1e-9:
            stiffness = np.linalg.eigvalsh(hess)[0] / 2
            return (u, stiffness) if stiffness > 0 else None
        try:
            z = np.linalg.solve(hess, -grad)
        except np.linalg.LinAlgError:
            return None
        c = z[:n] + 1j * z[n:]
        if not np.all(np.isfinite(c)) or np.max(np.abs(c)) > 1:
            return None
        u = vary(u, c)
    return None


def follow(n, t1, t2, tau, target=None):
    """Follow the minimum to a target drop, or until it disappears."""
    h = hamiltonians(n, t1, t2)
    u = np.linalg.eigh(h)[1][:, :, 0]
    drop, step, stiffness = 0.0, 0.25 * GAP, None
    while step > 2e-4 * GAP:
        trial = drop + step
        if target is not None:
            trial = min(trial, target)
        found = relax(h, u, trial, tau)
        if found is None:
            step /= 2
            continue
        u, stiffness = found
        drop = trial
        if target is not None and drop >= target:
            break
    return drop, u, stiffness


# Check the derivatives against direct evaluation of the functional.
rng = np.random.default_rng(4)
h_test = hamiltonians(8, T1, T2)
u_test = np.linalg.eigh(h_test)[1][:, :, 0]
u_test = vary(u_test, 0.1 * (rng.normal(size=8) + 1j * rng.normal(size=8)))
z = rng.normal(size=16)
eps = 1e-4
c_test = z[:8] + 1j * z[8:]
plus = total_functional(h_test, vary(u_test, eps * c_test), 2.0, TAU)
zero = total_functional(h_test, u_test, 2.0, TAU)
minus = total_functional(h_test, vary(u_test, -eps * c_test), 2.0, TAU)
g_test, q_test = derivatives(h_test, u_test, 2.0, TAU)
assert abs((plus - minus) / (2 * eps) - g_test @ z) < 1e-4
assert abs((plus + minus - 2 * zero) / eps**2 - z @ q_test @ z) < 1e-3

# Flat-band limit: Hessian and explicit spiral trial states.
flat_ratios = []
for tau in (0.0, TAU):
    modes = np.arange(NK)
    s_max = np.max(np.abs(np.sin(2 * np.pi * (modes + tau) / NK)))
    predicted = 2 * np.pi / s_max
    numerical = follow(NK, 0.0, 0.0, tau)[0] / GAP
    assert abs(numerical / predicted - 1) < 1e-3
    h_flat = hamiltonians(NK, 0.0, 0.0)
    u_flat = np.linalg.eigh(h_flat)[1][:, :, 0]
    for factor, sign in ((0.99, 1), (1.01, -1)):
        drop = factor * predicted * GAP
        base = total_functional(h_flat, u_flat, drop, tau)
        changes = []
        for m in modes:
            spiral = 0.01 * np.exp(2j * np.pi * m * modes / NK)
            trial = vary(u_flat, spiral)
            changes.append(total_functional(h_flat, trial, drop, tau) - base)
        assert sign * min(changes) > 0
    flat_ratios.append(predicted)

# Dispersive model: gap, threshold, mesh scaling, and whether the rule is
# safe for the bands and meshes run here (it is not a general lower bound).
bands = np.linalg.eigvalsh(hamiltonians(2000, T1, T2))
assert abs(np.min(bands[:, 1] - bands[:, 0]) - GAP) < 1e-8
meshes = [10, 20, 40, 80]
ratios = [follow(n, T1, T2, TAU)[0] / GAP for n in meshes]
assert min(ratios) > 1
slope = np.log((ratios[3] / 80) / (ratios[1] / 20)) / np.log(4)
assert -1.3 < slope < -0.8
assert abs(ratios[3] / (2 * np.pi) - 1) < 0.10
hoppings = [0.4, 0.8, 1.2, 2.4]
scan = [follow(NK, t + 0.1, t - 0.1, TAU)[0] / GAP for t in hoppings]
assert min(scan) > 1


def centre_shift(n, field_times_period):
    h = hamiltonians(n, T1, T2)
    u0 = np.linalg.eigh(h)[1][:, :, 0]
    target = n * field_times_period
    drop, u, stiffness = follow(n, T1, T2, TAU, target)
    assert abs(drop - target) < 1e-10
    change = berry_phase(u, TAU) - berry_phase(u0, TAU)
    change = (change + np.pi) % (2 * np.pi) - np.pi
    return change / (2 * np.pi), stiffness


def position_h(k, t1=T1, t2=T2):
    f = t1 * np.exp(0.5j * k) + t2 * np.exp(-0.5j * k)
    delta = site_energy(t1, t2)
    return np.array([[delta, f], [np.conj(f), -delta]])


# Small-field response against the perturbative sum over states.
weights = []
for k in 2 * np.pi * np.arange(800) / 800:
    energies, states = np.linalg.eigh(position_h(k))
    slope_h = (position_h(k + 1e-5) - position_h(k - 1e-5)) / 2e-5
    coupling = states[:, 1].conj() @ slope_h @ states[:, 0]
    weights.append(abs(coupling)**2 / (energies[1] - energies[0])**3)
response = -2 * np.mean(weights)
small = 1e-3
assert abs(centre_shift(80, small)[0] / (small * response) - 1) < 0.02

# Physical tunnelling, separate from numerical loss of the minimum.
def tunnelling_exponent(energy_per_period, t1=T1, t2=T2):
    def decay(energy):
        x = ((GAP / 2)**2 - energy**2) / (2 * t1 * t2)
        return np.arccosh(1 + max(x, 0.0))
    return 2 * quad(decay, -GAP / 2, GAP / 2)[0] / energy_per_period


field = GAP / (NK * PERIOD)
bloch_energy = field * PERIOD
test_energy = 4 * bloch_energy
start = np.linalg.eigh(position_h(0.0))[1][:, 0].astype(complex)
motion = solve_ivp(lambda k, y: -1j * position_h(k) @ y / test_energy,
                   (0, 2 * np.pi), start, rtol=1e-9, atol=1e-11)
upper = np.linalg.eigh(position_h(2 * np.pi))[1][:, 1]
dynamic_exponent = -np.log(abs(np.vdot(upper, motion.y[:, -1]))**2)
formula_exponent = tunnelling_exponent(test_energy)
assert abs(dynamic_exponent / formula_exponent - 1) < 0.15

exponent = tunnelling_exponent(bloch_energy)
heavy = tunnelling_exponent(bloch_energy, T1 / np.sqrt(2), T2 / np.sqrt(2))
planck_ev = const.h / const.e
rate = np.exp(-exponent) * bloch_energy / planck_ev
heavy_rate = np.exp(-heavy) * bloch_energy / planck_ev
shift10, stiff10 = centre_shift(10, bloch_energy)
shift40, stiff40 = centre_shift(40, bloch_energy)
pol_unit = const.e / 1e-18 * 100  # e/nm^2 in microcoulomb/cm^2
pol10 = -2 * shift10 / PERIOD**2 * pol_unit
pol40 = -2 * shift40 / PERIOD**2 * pol_unit
linear_pol = -2 * response * bloch_energy / PERIOD**2 * pol_unit
dk = 1e-3
edge = np.linalg.eigvalsh(position_h(np.pi))[1]
curvature = 2 * (np.linalg.eigvalsh(position_h(np.pi + dk))[1] - edge) / dk**2
mass = const.hbar**2 / (const.m_e * curvature * const.e * (PERIOD * 1e-9)**2)
thermal_energy = const.k * 300 / const.e
au_field = const.physical_constants['atomic unit of electric field'][0]
reduced_gap, long_axis, film_field = 2.0, 0.95, 1.0

print(f"Gap: {GAP:.2f} eV")
print(f"Period along field: {PERIOD:.2f} nm")
print(f"k-points along field: {NK:d}")
print(f"Ring length N a: {NK * PERIOD:.2f} nm")
print(f"Rule field: {field * MV_CM:.2f} MV/cm")
print(f"Rule field: {field * 1e9:.3e} V/m")
print(f"Rule field: {field * 1e9 / au_field:.4e} atomic units")
print(f"Energy drop per period: {bloch_energy:.3f} eV")
print(f"Hoppings: {T1:.2f}, {T2:.2f} eV")
print(f"Site energies: +/- {site_energy(T1, T2):.4f} eV")
print(f"Band-edge mass: {mass:.3f} electron masses")
for tau, ratio in zip((0.0, TAU), flat_ratios):
    print(f"Flat limit, tau={tau:.1f}: {ratio:.3f} times rule")
    print(f"Flat limit, tau={tau:.1f}: {ratio * field * MV_CM:.2f} MV/cm")
for n, ratio in zip(meshes, ratios):
    threshold = ratio * GAP / (n * PERIOD) * MV_CM
    print(f"Model N={n}: {ratio:.3f} times rule; {threshold:.2f} MV/cm")
print(f"Log-log slope of threshold, N=20 to 80: {slope:.3f}")
for t, ratio in zip(hoppings, scan):
    print(f"Mean hopping {t:.1f} eV, N=10: {ratio:.3f} times rule")
print(f"Stiffness at rule field, N=10: {stiff10:.3f} eV")
print(f"Stiffness at same field, N=40: {stiff40:.3f} eV")
print(f"Induced polarization, N=10: {pol10:.3f} uC/cm2")
print(f"Induced polarization, N=40: {pol40:.3f} uC/cm2")
print(f"Linear-response polarization: {linear_pol:.3f} uC/cm2")
print(f"Tunnelling exponent at rule field: {exponent:.2f}")
print(f"Tunnelling probability per cycle: {np.exp(-exponent):.2e}")
print(f"Bloch frequency: {bloch_energy / planck_ev:.2e} 1/s")
print(f"Tunnelling rate if phase is lost each cycle: {rate:.2e} 1/s")
print(f"Lifetime if phase is lost each cycle: {1 / rate:.2e} s")
print(f"Tunnelling exponent, doubled mass: {heavy:.2f}")
print(f"Rate, doubled mass, phase lost each cycle: {heavy_rate:.2e} 1/s")
print(f"Test at 4 times rule: dynamic exponent {dynamic_exponent:.3f}")
print(f"Test at 4 times rule: formula exponent {formula_exponent:.3f}")
print(f"Reduced gap: {reduced_gap:.2f} eV")
print(f"Rule with reduced gap: {reduced_gap / (NK * PERIOD) * MV_CM:.2f} MV/cm")
print(f"Rough long axis: {long_axis:.2f} nm")
print(f"Rule along long axis: {GAP / (NK * long_axis) * MV_CM:.2f} MV/cm")
print(f"Thermal energy at 300 K: {thermal_energy:.5f} eV")
print(f"Thermal factor exp(-Eg/2kT): {np.exp(-GAP/(2*thermal_energy)):.2e}")
print(f"Rough film breakdown field: {film_field:.1f} MV/cm")
print(f"Rule / rough breakdown field: {field * MV_CM / film_field:.1f}")
print("PASS")
```

Running it gives:

```
Gap: 3.00 eV
Period along field: 0.40 nm
k-points along field: 10
Ring length N a: 4.00 nm
Rule field: 7.50 MV/cm
Rule field: 7.500e+08 V/m
Rule field: 1.4585e-03 atomic units
Energy drop per period: 0.300 eV
Hoppings: 1.30, 1.10 eV
Site energies: +/- 1.4866 eV
Band-edge mass: 0.500 electron masses
Flat limit, tau=0.0: 6.607 times rule
Flat limit, tau=0.0: 49.55 MV/cm
Flat limit, tau=0.5: 6.283 times rule
Flat limit, tau=0.5: 47.12 MV/cm
Model N=10: 5.227 times rule; 39.20 MV/cm
Model N=20: 6.261 times rule; 23.48 MV/cm
Model N=40: 6.564 times rule; 12.31 MV/cm
Model N=80: 6.460 times rule; 6.06 MV/cm
Log-log slope of threshold, N=20 to 80: -0.977
Mean hopping 0.4 eV, N=10: 6.322 times rule
Mean hopping 0.8 eV, N=10: 5.802 times rule
Mean hopping 1.2 eV, N=10: 5.227 times rule
Mean hopping 2.4 eV, N=10: 4.197 times rule
Stiffness at rule field, N=10: 2.754 eV
Stiffness at same field, N=40: 1.219 eV
Induced polarization, N=10: 1.494 uC/cm2
Induced polarization, N=40: 1.560 uC/cm2
Linear-response polarization: 1.539 uC/cm2
Tunnelling exponent at rule field: 18.85
Tunnelling probability per cycle: 6.48e-09
Bloch frequency: 7.25e+13 1/s
Tunnelling rate if phase is lost each cycle: 4.70e+05 1/s
Lifetime if phase is lost each cycle: 2.13e-06 s
Tunnelling exponent, doubled mass: 25.71
Rate, doubled mass, phase lost each cycle: 4.97e+02 1/s
Test at 4 times rule: dynamic exponent 4.748
Test at 4 times rule: formula exponent 4.713
Reduced gap: 2.00 eV
Rule with reduced gap: 5.00 MV/cm
Rough long axis: 0.95 nm
Rule along long axis: 3.16 MV/cm
Thermal energy at 300 K: 0.02585 eV
Thermal factor exp(-Eg/2kT): 6.33e-26
Rough film breakdown field: 1.0 MV/cm
Rule / rough breakdown field: 7.5
PASS
```
